# Scharfetter–Gummel flux: exactness in a linear potential and positive densities

## Definitions and conventions

Consider electrons in one dimension, with density $n(x)$, mobility $\mu$ and electrostatic potential $\psi(x)$. They obey Boltzmann statistics, so the diffusion constant is $D=\mu V_T$, with $V_T=kT/q$ and $q>0$. The reduced potential is $u=\psi/V_T$, and a prime denotes $d/dx$.

Electrons drift towards higher $\psi$ and diffuse towards lower $n$. Their particle flux, positive to the right, is therefore

$$F=\mu n\psi'-Dn'=D(nu'-n'). \qquad (1)$$

The electric current density is $J=-qF$. The mesh has nodes $x_0<\dots<x_M$. For the cell between $x_i$ and $x_{i+1}$,

$$h=x_{i+1}-x_i,\qquad \Delta=u_{i+1}-u_i,\qquad s=(x-x_i)/h .$$

The weights are expressed through the Bernoulli function

$$B(x)=\frac{x}{e^x-1},\qquad B(0)=1 .$$

For $x\ne0$ its numerator and denominator have the same sign, so $B(x)>0$ for every finite real $x$.

## The flux in one cell

Assume that inside the cell $D$ is constant, $u=u_i+\Delta s$, and the flow is steady with neither generation nor recombination. Continuity then makes $F$ constant. The product rule gives

$$e^u(ne^{-u})'=n'-nu',$$

so equation (1) becomes $F=-De^u(ne^{-u})'$. Dividing by $De^u$ and integrating over the cell,

$$\frac{F}{D}\int_{x_i}^{x_{i+1}}e^{-u}dx=n_ie^{-u_i}-n_{i+1}e^{-u_{i+1}}. \qquad (2)$$

For the linear potential the integral is

$$h e^{-u_i}\int_0^1e^{-\Delta s}ds=h e^{-u_i}\frac{1-e^{-\Delta}}{\Delta}.$$

Substitution cancels $e^{-u_i}$:

$$F=\frac Dh\,\frac{\Delta(n_i-n_{i+1}e^{-\Delta})}{1-e^{-\Delta}} .$$

The coefficient of $n_i$ is $\Delta/(1-e^{-\Delta})=B(-\Delta)$. In the other term, multiplying numerator and denominator by $e^\Delta$ gives $\Delta/(e^\Delta-1)=B(\Delta)$. Hence

$$\boxed{F=\frac Dh\left[B(-\Delta)n_i-B(\Delta)n_{i+1}\right]} \qquad (3)$$

This is the Scharfetter–Gummel flux. No small-$h$ expansion has been made: under the stated assumptions it is the exact flux of the drift-diffusion equation. For holes the drift term changes sign, so $\Delta$ is replaced by $-\Delta$.

### Density between the nodes

Integrating only from $x_i$ to $x$ and multiplying by $e^u$ gives

$$n(s)=n_ie^{\Delta s}-\frac{Fh}{D\Delta}(e^{\Delta s}-1),\qquad
\frac{Fh}{D\Delta}=\frac{n_ie^\Delta-n_{i+1}}{e^\Delta-1}.$$

Write $n_ie^{\Delta s}=n_i+n_i(e^{\Delta s}-1)$ and collect the factors of $e^{\Delta s}-1$. Since

$$n_i-\frac{n_ie^\Delta-n_{i+1}}{e^\Delta-1}=\frac{n_{i+1}-n_i}{e^\Delta-1},$$

the result is

$$n(s)=(1-\gamma)n_i+\gamma n_{i+1},\qquad
\gamma=\frac{e^{\Delta s}-1}{e^\Delta-1}. \qquad (4)$$

The weight $\gamma$ rises monotonically from 0 to 1 for either sign of $\Delta$, and tends to $s$ when $\Delta\to0$. Positive end densities therefore imply a positive density throughout the cell.

Equations (3) and (4) were tested by integrating $dn/ds=\Delta n-F$ in units $D=h=1$. Six values of $\Delta$ from $-5$ to 5 were used, with end densities $(1,3)$ and $(2,0.1)$. The largest density discrepancy was $2.5\times10^{-11}$.

### Three limits

In equilibrium $n_{i+1}=n_ie^\Delta$. Because $B(\Delta)e^\Delta=B(-\Delta)$, the two terms of (3) cancel and $F=0$.

For other limits, use

$$B(-\Delta)-B(\Delta)=\Delta,\qquad B(-\Delta)+B(\Delta)=\Delta\coth(\Delta/2).$$

Solving for the two weights and inserting them into (3) gives

$$F=\frac Dh\left[\Delta\frac{n_i+n_{i+1}}2-\frac\Delta2\coth\frac\Delta2\,(n_{i+1}-n_i)\right]. \qquad (5)$$

Since $(\Delta/2)\coth(\Delta/2)=1+\Delta^2/12+\dots$, small $\Delta$ gives centred drift plus ordinary diffusion. Now hold the end densities fixed. For large positive $\Delta$, $B(-\Delta)\to\Delta$ and $B(\Delta)\to0$, so $F\to(D\Delta/h)n_i$: the flux takes its density from the upstream node. For large negative $\Delta$ the upstream node is $i+1$.

## Joining the cells

Let node $j$ own a box of width $w_j$, reaching to the midpoints of its adjacent cells. With generation $g_j\ge0$ and loss $r_jn_j$, $r_j\ge0$, the steady balance is

$$F_{j+1/2}-F_{j-1/2}+r_jw_jn_j=g_jw_j. \qquad (6)$$

Let $R_j$ and $L_j$ be the coefficients for transfer out of node $j$ to the right and left. Equation (3) gives

$$R_j=\frac{D_{j+1/2}}{h_{j+1/2}}B(-\Delta_{j+1/2}),\qquad
L_j=\frac{D_{j-1/2}}{h_{j-1/2}}B(\Delta_{j-1/2}),$$

and $F_{j+1/2}=R_jn_j-L_{j+1}n_{j+1}$. The contact densities $n_0$ and $n_M$ are prescribed and positive.

When $g=r=0$, the true flux is the same in all cells. If $u$ is linear and $D$ constant within each cell, the true nodal densities satisfy (3) in each cell and hence satisfy (6). The uniqueness shown below then makes the numerical nodal values exact, even if $D$ and the field jump at nodes.

## Positive densities

Suppose some interior densities are negative. Take a connected group of negative nodes $a,\dots,b$ that cannot be extended. Its outside neighbours are non-negative. Summing (6) over the group cancels the internal fluxes:

$$F_{b+1/2}-F_{a-1/2}+\sum_{j=a}^br_jw_jn_j=\sum_{j=a}^bg_jw_j. \qquad (7)$$

Here

$$F_{b+1/2}=R_bn_b-L_{b+1}n_{b+1}<0,\qquad
F_{a-1/2}=R_{a-1}n_{a-1}-L_an_a>0 .$$

The loss sum is at most zero. The left side of (7) is thus negative while the right side is non-negative, a contradiction. No density is negative.

A zero density is excluded as well. If $n_j=0$, equation (6) reads

$$-L_{j+1}n_{j+1}-R_{j-1}n_{j-1}=g_jw_j\ge0 .$$

Both neighbours must then vanish. Repeating the argument carries the zero to a contact, whose density is positive. This is a contradiction, so all densities are positive.

For uniqueness, consider the difference of two solutions. It has zero source and zero contact values. The first argument applies to it and to its negative, so it vanishes. A square linear system with this property has a solution for every right-hand side, which gives existence.

These statements hold for any mesh and any finite nodal potentials, whether or not the potential is truly linear between nodes. Positivity therefore does not prove accuracy. A backward-Euler time step $\delta t$ adds $w_j/\delta t$ to the loss coefficient and $w_jn_j^{\rm old}/\delta t$ to the source, so it preserves positivity for every $\delta t>0$. The proof concerns one linear density solve; it does not cover a Newton step that changes density and potential together.

## An elimination that preserves the sign

Rounding can spoil a property that holds algebraically. Write $\ell_j=r_jw_j$ and $G_j=g_jw_j$. Equation (6) becomes

$$(R_j+L_j+\ell_j)n_j-R_{j-1}n_{j-1}-L_{j+1}n_{j+1}=G_j .$$

Suppose elimination has reduced the preceding row to $p_{j-1}n_{j-1}=b_{j-1}+L_jn_j$. Substitution gives

$$p_j=R_j+L_j+\ell_j-\frac{R_{j-1}L_j}{p_{j-1}},\qquad
b_j=G_j+\frac{R_{j-1}b_{j-1}}{p_{j-1}} .$$

The subtraction in $p_j$ can be removed. Put $p_j=R_j+s_j$. Since $1-R_{j-1}/p_{j-1}=s_{j-1}/p_{j-1}$,

$$s_j=\ell_j+L_j\frac{s_{j-1}}{p_{j-1}},\qquad p_j=R_j+s_j. \qquad (8)$$

The recursion starts with $s_1=L_1+\ell_1$ and $b_1=G_1+R_0n_0$. Back-substitution from the right contact uses

$$n_j=(b_j+L_{j+1}n_{j+1})/p_j .$$

After the coefficients are formed, only additions, multiplications and divisions of non-negative numbers remain. Barring underflow and overflow, rounding cannot produce a negative density.

The Bernoulli function also needs care. Direct evaluation of $x/(e^x-1)$ at $x=10^{-12}$ has a relative error of $8.9\times10^{-5}$ in double precision, because $e^x-1$ loses digits. A routine that computes $e^x-1$ without cancellation avoids this. For $x>0$, one evaluates $B(-x)=x/(1-e^{-x})$ in that way and then $B(x)=e^{-x}B(-x)$, which avoids overflow.

A two-node well shows the need for (8). Take $u=(0,45,45,0)$, $D/h=1$ and unit contact densities. Exchange inside the well has rate 1; escape has rate $B(45)\approx1.29\times10^{-18}$. Ordinary elimination rounds both diagonal entries to 1 and obtains the second pivot $1-1=0$. Equation (8) retains $2.576\times10^{-18}$ and gives the equilibrium density $e^{45}=3.493\times10^{19}$.

The method was also tested on 60 random ten-node problems with $u$ between $-30$ and 30, unequal cells, and non-negative losses and sources. All densities were positive. Their largest relative deviation from a 100-digit elimination was $4.4\times10^{-16}$.

## Error analysis

### Curvature of the potential

Let the potential have constant weak curvature, with $c=h^2u''$:

$$u=u_i+\Delta s-\tfrac c2s(1-s).$$

Equation (2) remains exact, but its integral changes. To first order in $c$,

$$\int_0^1e^{-(u-u_i)}ds=Z+\frac c2K,\qquad Z=\frac{1-e^{-\Delta}}\Delta,$$

where $K=\int_0^1s(1-s)e^{-\Delta s}ds$. The function $s(1-s)$ vanishes at both ends and has derivative $1-2s$. Two integrations by parts give

$$K=\frac1\Delta\int_0^1(1-2s)e^{-\Delta s}ds
=\frac{1+e^{-\Delta}}{\Delta^2}-\frac{2(1-e^{-\Delta})}{\Delta^3}.$$

The flux is inversely proportional to the integral. Relative to the Scharfetter–Gummel flux, the true flux therefore changes by

$$\frac{\delta F}{F}=-\frac c2\frac KZ=-\frac c2\left[\frac{\coth(\Delta/2)}\Delta-\frac2{\Delta^2}\right]. \qquad (9)$$

As $\Delta\to0$, $\coth(\Delta/2)=2/\Delta+\Delta/6+\dots$, and the change tends to $-c/12$. For large $|\Delta|$ it tends to $-c/(2|\Delta|)$. At $c=0.02$ and $\Delta=3.868$, formula (9) gives $-0.1359\%$; quadrature gives $-0.1358\%$.

Poisson's equation sets the size of $c$. For an unscreened charge density of magnitude $qN$ and permittivity $\varepsilon$, $|c|=h^2/L_D^2$ with $L_D^2=\varepsilon V_T/(qN)$. A small flux error at moderate $\Delta$ thus requires $h$ to be small compared with $L_D$.

### Recombination

A loss inside the cell makes $F$ vary, so (3) is no longer exact. On a uniform mesh with constant field, (5) is a centred scheme whose diffusion constant has relative error $\Delta^2/12=O(h^2)$. The centred differences also have errors $O(h^2)$, giving second-order convergence for smooth solutions.

There is a further cancellation at coarse spacing. Let $R$ and $L$ be the uniform rates, $v=\mu\psi'>0$ and $\ell=rh$. A nodal mode $n_j\propto z^j$ satisfies

$$(z-1)(R-Lz)+\ell z=0,\qquad R-L=v .$$

To first order in $\ell$, its roots are $z=1-\ell/v$ and $z=e^\Delta(1+\ell/v)$. The continuous equation $Dn''-vn'-rn=0$ has exponents $-r/v$ and $v/D+r/v$ to the same order, hence the same factors per cell. The mismatch per cell therefore starts at second order. With $\epsilon=rh/v$, the decaying root is $1-\epsilon+\epsilon^2/(1-e^{-\Delta})$ and the continuous factor is $1-\epsilon+\epsilon^2(\tfrac12+1/\Delta)$; they differ by $\epsilon^2[\tfrac12\coth(\Delta/2)-1/\Delta]$. This mismatch adds up from cell to cell, so after $j$ cells the nodal error is about $j$ times as large. For large $\Delta$ and a fixed length $Mh$ it approaches $\tfrac12(rMh/v)(rh/v)$, which is first order in $h$; second order sets in once $\Delta$ is of order 1 or smaller.

### Comparison with centred differences

Replacing $(\Delta/2)\coth(\Delta/2)$ by 1 in (5) gives

$$F_c=\frac Dh\left[\left(1+\frac\Delta2\right)n_i-\left(1-\frac\Delta2\right)n_{i+1}\right]. \qquad (10)$$

If $|\Delta|<2$ in every cell, both coefficients are positive and the positivity proof applies. If $|\Delta|>2$, one changes sign and the proof fails. For a uniform field without sources, and with $\Delta\ne0$ and $|\Delta|\ne2$, the nodal solution is

$$n_j=A+C\rho^j,\qquad \rho=\frac{1+\Delta/2}{1-\Delta/2} .$$

The second term carries no flux, as insertion in (10) shows. For $|\Delta|>2$, $\rho<0$ and this term alternates in sign. Whether the total density becomes negative depends on the contact densities, on $\Delta$ and on the number of cells.

## Electrons crossing a p-type InP channel

Take a 4000 nm p-type InP channel at 300 K. Dilute electrons move in a uniform 1 kV/cm field maintained by the majority holes. The rough electron mobility is 4000 cm²/Vs. Injection is idealised as fixed densities: $10^{11}$ cm$^{-3}$ at the source and $10^{12}$ cm$^{-3}$ at the drain. With $V_T=25.852$ mV, $D=103.41$ cm²/s and the drift speed is $4.00\times10^6$ cm/s.

Four cells of 1000 nm each carry a potential step of 0.100 V, so $\Delta=0.100/0.025852=3.868$. The weights are $B(-\Delta)=3.9507$ and $B(\Delta)=0.08256$. With $D/h=1.0341\times10^6$ cm/s, the first cell gives

$$F=1.0341\times10^6\,(3.9507-0.08256\times1.00008)\times10^{11},$$

or $4.00\times10^{17}$ cm$^{-2}$ s$^{-1}$. Thus $J=-0.0641$ A/cm². The interior densities, in units of $10^{11}$ cm$^{-3}$, are:

| Node | Scharfetter–Gummel | Centred |
|---|---:|---:|
| 1 | 1.000 | 0.613 |
| 2 | 1.004 | 1.828 |
| 3 | 1.188 | −1.988 |

The first column agrees with direct quadrature of (2). The rise towards the drain is a layer of width $V_T/E=258.5$ nm, with $E$ the field magnitude. The centred result has $\rho=-3.141$, hence $C=9/(\rho^4-1)=0.0934$ in the table's unit. Its flux is $vA$, with $A=1-C$, and is 9.34% below the exact flux.

Eight cells reduce $\Delta$ to 1.934, and the centred densities become positive. Positivity is not accuracy, however: since $\rho=59.7$, the centred density one node before the drain is $1+9/59.7=1.15$, whereas the exact value is $1+9e^{-1.934}=2.30$, in the same unit. The flux is nevertheless accurate to $1.7\times10^{-4}\%$: $\rho^8$ is so large that $C$ is negligible, and the centred flux, like the exact one, is then almost entirely fixed by the source density.

With a rough lifetime of 2 ns, the flux falls by 7.8% between source and drain. The 100 ps transit alone suggests a loss of $0.1/2=5\%$; the extra density in the drain layer adds about $9(258.5/4000)\times5\%=2.9\%$, and the slight decay of the density along the channel lowers the sum a little. On four cells the largest relative density error is only 0.011%, consistent with about three cells each adding $0.26\,(rh/v)^2\approx0.004\%$, where $(rh/v)^2=(0.025/2)^2=0.016\%$. From 64 to 128 cells the observed convergence order is 1.999.

The raised drain density was chosen to produce a steep layer; a reverse-biased collector would instead hold the density there near zero. With the channel field held fixed, that would remove the raised layer but hardly alter the flux at the source; with the 2 ns lifetime the flux reaching the drain would rise by about 3.5%, because the loss in the layer disappears. A real collector junction also blocks majority holes, so the hole current that maintains this field would need a separate p-type contact. A rough hole density of $10^{16}$ cm$^{-3}$ and hole mobility of 150 cm²/Vs keep the field change below 0.05% in a quasi-neutral estimate at fixed total current; at fixed voltage and without recombination the hole mobility drops out and the change is below 0.02%. If those holes were depleted, their Debye length of 42.3 nm would make $c=(1000/42.3)^2\approx560$, so these cells would be far too coarse and (9) would not apply. A rough energy relaxation time of 1 ps implies 10% carrier heating where the density is uniform. In the drain layer the field does work at the rate $qEF/n$ per electron; this falls as $n$ rises, so the heating is weaker there. The estimated mean free path, 69 nm, is 0.27 of the layer width, so the local diffusion law is least secure there. It would not describe a channel shorter than that path.

Other effects are smaller for these values. The drain density is $1.8\times10^{-6}$ of the conduction-band effective density, so degeneracy is negligible. The field is about 0.1 of the rough intervalley peak field and 0.002 of the breakdown field. The 0.400 V rise is below the rough 1.34 V needed to align the bands for tunnelling within the channel. At 400 K and the same field, $\Delta=2.90$, so four centred cells would still exceed the sign threshold. The program also prints a few further estimates of this kind.

## Table of computed values

```
Temperature: 300 K; V_T: 25.852 mV
Electron mobility, rough: 4000 cm2/Vs
Diffusion constant: 103.41 cm2/s
Field: 1.0 kV/cm; drift speed: 4.00e+06 cm/s
Channel length: 4000 nm; cell: 1000 nm
Total potential rise: 0.400 V
Delta per cell, 4 cells: 3.8682; 8 cells: 1.9341
B(Delta): 0.082556; B(-Delta): 3.950729
Node 0 density SG, exact, centred: 1.00000e+11, 1.00000e+11, 1.00000e+11 cm^-3
Node 1 density SG, exact, centred: 1.00008e+11, 1.00008e+11, 6.13186e+10 cm^-3
Node 2 density SG, exact, centred: 1.00393e+11, 1.00393e+11, 1.82822e+11 cm^-3
Node 3 density SG, exact, centred: 1.18807e+11, 1.18807e+11, -1.98836e+11 cm^-3
Node 4 density SG, exact, centred: 1.00000e+12, 1.00000e+12, 1.00000e+12 cm^-3
Flux SG: 3.999993e+17; exact: 3.999993e+17 cm^-2 s^-1
Current density SG: -6.408696e-02 A/cm2
Current density centred, 4 cells: -5.810083e-02 A/cm2
Centred flux error, 4 cells: -9.341 %
Centred ratio, 4 cells: -3.1411; 8 cells: 59.685
Centred minimum density, 8 cells: 1.00000e+11 cm^-3
Centred flux error, 8 cells: 1.72e-04 %
One-cell ODE largest error: 2.5e-11 (scaled density)
Random trials: 60; largest |Delta|: 58.60
Random trials largest relative error: 4.4e-16
Naive B relative error at x=1e-12: 8.89e-05
Well depth: 45 V_T = 1.163 V
Well ordinary pivot: 0.0e+00; safe pivot: 2.576e-18
Well density / contact density: 3.4934e+19
Curvature h^2 u'': 0.020
Flux change at Delta 0.010: quadrature -0.1666 %, formula -0.1667 %
Flux change at Delta 3.868: quadrature -0.1358 %, formula -0.1359 %
Lifetime, rough: 2.0 ns; transit: 100.0 ps
Flux lost by recombination: 7.77 %
SG density error with loss, 4 cells: 0.011 %
SG density error, 64 cells: 5.16e-05 %
SG density error, 128 cells: 1.29e-05 %; order: 1.999
Hole density: 1.0e+16 cm^-3; mobility, rough: 150 cm2/Vs
Largest field change by electrons: 0.0455 %
Hole Debye length: 42.3 nm; drain layer: 258.5 nm
Electron mass, rough: 0.08 m_e; mean free path: 69.2 nm
Free path / drain layer: 0.268
Energy relaxation, rough: 1.0 ps; carrier heating: 10.3 %
N_c: 5.68e+17 cm^-3; drain density / N_c: 1.8e-06
Thermal minority density, rough: 2.0e-02 cm^-3
Field / intervalley peak field, rough: 0.10
Field / breakdown field, rough: 0.0020
Gap, rough: 1.34 eV; band tunnelling length: 13400 nm
Nonparabolicity scale kT/gap: 1.93 %
Joule temperature rise, ends cooled: 0.0069 K
Delta per cell at 400 K: 2.9011
```
